# Gauge invariance of the shift vector in optical transitions: test program

```python
"""
Result under test: the shift vector
    R_b = A_c,b - A_v,b - d(arg r_cv)/dk_b
does not change when the Bloch states of the bands v and c are multiplied by
independent smooth phases exp(i theta_n(k)).
A_n,b = i<u_n|d_b u_n> : Berry connection of band n
r_cv  = sum_a e_a i<u_c|d_a u_v> : interband dipole for polarization e
v, c  : filled lower band, empty upper band
Chain model: site A at 0 with energy +offset, site B at s with energy -offset,
hopping -t1 across the distance s and -t2 across a-s (a: cell length).
Chain units: nm, eV, fs.
"""
import numpy as np
from scipy import constants as sc

rng = np.random.default_rng(7)
HBAR = sc.hbar / sc.e * 1e15                       # eV fs
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm


def stencil(f, k, b, h=4e-3):
    """Fourth-order central derivative of f along component b of k."""
    e = np.zeros(len(k))
    e[b] = h
    return (8 * (f(k + e) - f(k - e)) - f(k + 2 * e) + f(k - 2 * e)) / (12 * h)


def parts_from_definition(ham, k, pol, b, v, c, theta):
    """A_c, A_v and the dipole phase gradient, all by differentiating states."""
    k = np.array(k, float)
    ref = np.argmax(abs(np.linalg.eigh(ham(k))[1]), axis=0)

    def frame(q):
        U = np.linalg.eigh(ham(q))[1]
        z = U[ref, np.arange(len(ref))]
        return U * (abs(z) / z) * np.exp(1j * theta(q))

    def dipole(q):
        left = frame(q)[:, c].conj()
        return sum(pol[a] * 1j * (left @ stencil(frame, q, a)[:, v])
                   for a in range(len(q)))

    A = (1j * np.sum(frame(k).conj() * stencil(frame, k, b), axis=0)).real
    return np.array([A[c], A[v], (stencil(dipole, k, b) / dipole(k)).imag])


def random_phase_states(ham, k):
    E, U = np.linalg.eigh(ham(k))
    return E, U * np.exp(2j * np.pi * rng.random(len(E)))


def shift_from_loop(ham, k, pol, b, v, c, step=1e-3):
    """Closed loop of overlaps; states carry random phases at every k."""
    k = np.array(k, float)

    def vel(q, U):
        V = sum(pol[a] * ham(q, (a,)) for a in range(len(q)))
        return U[:, c].conj() @ V @ U[:, v]

    U0 = random_phase_states(ham, k)[1]
    angles = []
    for sign in (1, -1):
        q = k.copy()
        q[b] += sign * step
        U1 = random_phase_states(ham, q)[1]
        loop = (np.vdot(U0[:, c], U1[:, c]) * vel(q, U1)
                * np.vdot(U1[:, v], U0[:, v]) * np.conj(vel(k, U0)))
        angles.append(np.angle(loop))
    return -(angles[0] - angles[1]) / (2 * step)


def shift_from_sum_rule(ham, k, pol, b, v, c):
    """Uses only Hamiltonian derivatives and states at the single point k."""
    k = np.array(k, float)
    E, U = random_phase_states(ham, k)
    dims = range(len(k))
    Vp = U.conj().T @ sum(pol[a] * ham(k, (a,)) for a in dims) @ U
    W = U.conj().T @ sum(pol[a] * ham(k, (a, b)) for a in dims) @ U
    Vb = U.conj().T @ ham(k, (b,)) @ U
    cov = W[c, v]
    for l in range(len(E)):
        if l != c:
            cov += Vb[c, l] * Vp[l, v] / (E[c] - E[l])
        if l != v:
            cov += Vp[c, l] * Vb[l, v] / (E[v] - E[l])
    return -(cov / Vp[c, v]).imag


# ---------- general test: three bands, two dimensions, complex polarization
hops = [(np.array(R), 0.3 * (rng.normal(size=(3, 3))
                             + 1j * rng.normal(size=(3, 3))))
        for R in ((1, 0), (0, 1), (1, 1))]


def ham3(k, d=()):
    out = np.diag([-3.0, 0.0, 3.0]).astype(complex) if not d else np.zeros(
        (3, 3), complex)
    for R, B in hops:
        M = np.prod([1j * R[a] for a in d]) * B * np.exp(1j * (k @ R))
        out = out + M + M.conj().T
    return out


def no_phase3(q):
    return np.zeros(3)


def twist3(q):
    return np.array([np.sin(q[0] + 2 * q[1]), q[0] * q[1],
                     0.8 * q[0] ** 2 - 1.3 * q[1]])


pol3 = np.array([1.0, 0.6j]) / np.sqrt(1.36)
worst_gauge = worst_rule = worst_part = 0.0
for kpt in ([0.4, 0.9], [-1.1, 0.5], [2.0, -0.7]):
    for b in (0, 1):
        p0 = parts_from_definition(ham3, kpt, pol3, b, 0, 2, no_phase3)
        p1 = parts_from_definition(ham3, kpt, pol3, b, 0, 2, twist3)
        R0, R1 = p0[0] - p0[1] - p0[2], p1[0] - p1[1] - p1[2]
        dth = stencil(twist3, np.array(kpt), b)
        law = np.array([-dth[2], -dth[0], dth[0] - dth[2]])
        scale = 1 + abs(R0)
        assert np.allclose(p1 - p0, law, atol=1e-5 * scale)
        assert abs(R1 - R0) < 1e-5 * scale
        if abs(dth[2] - dth[0]) > 0.1:   # the other sign must fail
            assert abs((p1 - p0) @ np.array([1, -1, 1])) > 0.1
        rule = shift_from_sum_rule(ham3, kpt, pol3, b, 0, 2)
        assert abs(rule - R0) < 1e-5 * scale
        loop = shift_from_loop(ham3, kpt, pol3, b, 0, 2)
        assert abs(loop - R0) < 1e-3 * scale   # loop error is of order step^2
        worst_gauge = max(worst_gauge, abs(R1 - R0))
        worst_rule = max(worst_rule, abs(rule - R0))
        worst_part = max(worst_part, np.max(abs(p1 - p0)))

# ---------- chain model
a, t1, t2, offset = 0.244, 2.85, 2.15, 0.60
photon, tau, field = 2.60, 6.0, 0.02     # eV, fs, V/nm
T, D = t1 + t2, t1 - t2


def bond(k, n, h1, h2, s):
    """n-th k derivative of the A-B matrix element."""
    return -(h1 * (1j * s) ** n * np.exp(1j * k * s)
             + h2 * (-1j * (a - s)) ** n * np.exp(-1j * k * (a - s)))


def make_chain(h1, h2, off, s):
    def ham(k, d=()):
        f = bond(k[0], len(d), h1, h2, s)
        z = off if not d else 0.0
        return np.array([[z, f], [np.conj(f), -z]])
    return ham


def bands(k, s):
    """Energies, randomly phased states, <c|H'|v> and <c|H''|v> on a grid."""
    f = bond(k, 0, t1, t2, s)
    H = np.zeros((len(k), 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = offset, -offset
    H[:, 0, 1], H[:, 1, 0] = f, f.conj()
    E, U = np.linalg.eigh(H)
    U = U * np.exp(2j * np.pi * rng.random((len(k), 1, 2)))
    lo, up = U[:, :, 0], U[:, :, 1]
    el = []
    for n in (1, 2):
        g = bond(k, n, t1, t2, s)
        el.append(up[:, 0].conj() * g * lo[:, 1]
                  + up[:, 1].conj() * g.conj() * lo[:, 0])
    return E, lo, up, el[0], el[1]


def shift_local(k, s):
    _, _, _, V, W = bands(np.atleast_1d(k), s)
    return -(W / V).imag


def shift_closed(k, h1, h2, off):
    S, Q, x = h1 + h2, h1 - h2, k * a / 2
    c2, s2 = np.cos(x) ** 2, np.sin(x) ** 2
    eps = np.sqrt(off ** 2 + S ** 2 * c2 + Q ** 2 * s2)
    return -a / 2 * eps * off * S * Q / (
        S ** 2 * Q ** 2 + off ** 2 * (Q ** 2 * c2 + S ** 2 * s2))


def shift_dvector(k, h1, h2, off, s):
    d = []
    for n in range(3):
        f = bond(k, n, h1, h2, s)
        d.append(np.array([f.real, -f.imag, off if n == 0 else 0.0]))
    cr = np.cross(d[0], d[1])
    return np.linalg.norm(d[0]) * (d[0] @ np.cross(d[1], d[2])) / (cr @ cr)


def resonant_k(energy, dif):
    c2 = ((energy / 2) ** 2 - dif ** 2 - offset ** 2) / (T ** 2 - dif ** 2)
    assert 0 < c2 < 1
    return 2 / a * np.arccos(np.sqrt(c2))


one = np.array([1.0])
for kk in (3.0, 8.0, 11.5):
    for s in (a / 2, 0.105):
        loop = shift_from_loop(make_chain(t1, t2, offset, s), [kk], one, 0, 0, 1)
        assert abs(loop - shift_dvector(kk, t1, t2, offset, s)) < 1e-5
        assert abs(loop - shift_local(kk, s)[0]) < 1e-5
        if s == a / 2:
            assert abs(loop - shift_closed(kk, t1, t2, offset)) < 1e-5
    for par in ((t1, t2, 0.0), (2.5, 2.5, offset)):   # inversion symmetric
        sym = shift_from_loop(make_chain(*par, a / 2), [kk], one, 0, 0, 1)
        assert abs(sym) < 1e-7

# isolated dimers: displacement from site probabilities
_, Ud = np.linalg.eigh(np.array([[offset, -t1], [-t1, -offset]]))
dimer = a / 2 * (Ud[1, 1] ** 2 - Ud[1, 0] ** 2)
assert abs(dimer - shift_closed(5.0, t1, 0.0, offset)) < 1e-10

# the resonant point in two gauges; theta_c = k a winds once round the zone
k0 = resonant_k(photon, D)
chain = make_chain(t1, t2, offset, a / 2)
g0 = parts_from_definition(chain, [k0], one, 0, 0, 1, lambda q: np.zeros(2))
g1 = parts_from_definition(chain, [k0], one, 0, 0, 1, lambda q: np.array(
    [0.5 * np.sin(q[0] * a), q[0] * a]))
Rg0, Rg1 = g0[0] - g0[1] - g0[2], g1[0] - g1[1] - g1[2]
Rk0 = shift_closed(k0, t1, t2, offset)
assert abs(Rg0 - Rk0) < 1e-6 and abs(Rg1 - Rk0) < 1e-6
R_edge = shift_closed(np.pi / a, t1, t2, offset)
gap = 2 * np.hypot(D, offset)
r_abs = abs(bands(np.array([k0]), a / 2)[3][0]) / photon

# zone integral against Berry phases
NZ = 4000
kz = 2 * np.pi / a * np.arange(NZ) / NZ
_, lo, up, _, _ = bands(kz, a / 2)
embed = np.exp(-1j * 2 * np.pi / a * np.array([0.0, a / 2]))
berry = []
for u in (up, lo):
    nxt = np.vstack([u[1:], u[:1] * embed])
    berry.append(-np.sum(np.angle(np.sum(u.conj() * nxt, axis=1)
                                  / 1.0)) if False else
                 -np.angle(np.prod(np.sum(u.conj() * nxt, axis=1))))
zone = np.sum(shift_closed(kz, t1, t2, offset)) * 2 * np.pi / a / NZ
winding = (berry[0] - berry[1] - zone) / (2 * np.pi)
assert abs(winding - round(winding)) < 1e-3


# ---------- electron-hole pairs in real space
def pair_map(N, s):
    """Matrix from pair amplitudes in k to (electron site, hole site)."""
    m = np.arange(N) - N // 2
    k = 2 * np.pi * m / (N * a)
    E, lo, up, V, _ = bands(k, s)
    pos, rows, sep = [0.0, s], [], []
    for i in range(2):
        for j in range(2):
            x = m * a + pos[i] - pos[j]
            rows.append(np.exp(1j * np.outer(x, k))
                        * (up[:, i] * lo[:, j].conj()) / np.sqrt(N))
            sep.append(x)
    return k, E[:, 1] - E[:, 0], V, np.vstack(rows), np.concatenate(sep)


kp, Ep, Vp, Mp, xp = pair_map(801, a / 2)
amp = Vp * np.exp(-((Ep - photon) * tau / HBAR) ** 2 / 2)
weight = abs(amp) ** 2 / np.sum(abs(amp) ** 2)
R_mean = np.sum(weight * shift_closed(kp, t1, t2, offset))
t_late = 20.0
separation = []
for t in (0.0, t_late):
    F = abs(Mp @ (amp * np.exp(-1j * Ep * t / HBAR))) ** 2
    separation.append(np.sum(F * xp) / np.sum(F))
assert abs(separation[0] - R_mean) < 1e-6
assert abs(separation[1] - R_mean) < 1e-5

# ---------- direct propagation of the filled band in the pulse
kappa0 = field / photon                    # 1/nm, crystal momentum swing
dt = 0.015
nsteps = int(round(13 * tau / dt))
times = -6 * tau + dt * np.arange(nsteps + 1)


def swing(t):
    return kappa0 * np.exp(-t ** 2 / (2 * tau ** 2)) * np.sin(photon * t / HBAR)


_, lo, up, Vk, _ = bands(kp, a / 2)
P1, P2 = -t1 * np.exp(1j * kp * a / 2), -t2 * np.exp(-1j * kp * a / 2)
moved, excited = 0.0, np.zeros(len(kp))
for sign in (1, -1):     # averaging over +-field removes odd orders
    A_, B_ = lo[:, 0].copy(), lo[:, 1].copy()
    for n in range(nsteps + 1):
        z = np.exp(1j * sign * swing(times[n]) * a / 2)
        slope_f = 1j * a / 2 * (P1 * z - P2 / z)
        vel = 2 * np.sum((A_.conj() * slope_f * B_).real) / HBAR
        moved += vel * dt / len(kp) / 2 * (0.5 if n in (0, nsteps) else 1.0)
        if n == nsteps:
            break
        z = np.exp(1j * sign * swing(times[n] + dt / 2) * a / 2)
        f = P1 * z + P2 / z
        eps = np.sqrt(offset ** 2 + abs(f) ** 2)
        co, si = np.cos(eps * dt / HBAR), -1j * np.sin(eps * dt / HBAR) / eps
        A_, B_ = (co * A_ + si * (offset * A_ + f * B_),
                  co * B_ + si * (f.conj() * A_ - offset * B_))
    excited += abs(up[:, 0].conj() * A_ + up[:, 1].conj() * B_) ** 2 / 2
p_weak = (abs(amp) * kappa0 * tau * np.sqrt(2 * np.pi) / (2 * HBAR)) ** 2
R_dynamic = moved / np.mean(excited)
assert abs(np.mean(excited) / np.mean(p_weak) - 1) < 0.03  # higher field orders
assert abs(R_dynamic / R_mean - 1) < 0.03
pairs = 2 * np.mean(p_weak) / a            # per nm, both spins
charge = -pairs * R_mean                   # units of e, electrons are negative
fwhm = 2 * np.sqrt(np.log(2)) * tau
current = charge * sc.e / (fwhm * 1e-15) * 1e9

# ---------- sizes of neglected effects
kappa_r, soft = 3.0, 0.13                  # screening, short-range cutoff nm
exciton = []
for trial in range(2):                     # two sets of random band phases
    _, Ex, _, Mx, xx = pair_map(301, a / 2)
    pot = COULOMB / (kappa_r * np.sqrt(xx ** 2 + soft ** 2))
    Hx = np.diag(Ex) - Mx.conj().T @ (pot[:, None] * Mx)
    w, X = np.linalg.eigh(Hx)
    exciton.append((w[0], np.sum(abs(Mx @ X[:, 0]) ** 2 * xx)))
assert np.allclose(exciton[0], exciton[1], atol=1e-7)
binding = gap - exciton[0][0]

slope, mode = 40.0, 0.18                   # eV/nm, eV
s_real = (a - D / slope) / 2
R_bonds = shift_local(k0, s_real)[0]
R_cell = shift_local(k0, 0.0)[0]
assert abs(R_cell - Rk0) > 1e-3            # basis choice is not a band phase
mu = 13.5 / 2 * sc.atomic_mass
zero_point = np.sqrt(sc.hbar ** 2 / (2 * mu * mode * sc.e)) * 1e9
dD = 2 * slope * zero_point
R_zp = []
for dif in (D - dD, D + dD):
    R_zp.append(shift_closed(resonant_k(photon, dif), (T + dif) / 2,
                             (T - dif) / 2, offset))
kT = sc.k * 300 / sc.e
tunnel = np.pi * (gap / 2) ** 2 / (T * a / 2 * field)

print(f"3-band test: largest change of a single part {worst_part:.3f} (cell length)")
print(f"3-band test: largest change of R {worst_gauge:.1e} (cell length)")
print(f"3-band test: sum rule minus definition {worst_rule:.1e} (cell length)")
print(f"cell length a {a:.3f} nm")
print(f"hoppings t1, t2 {t1:.2f}, {t2:.2f} eV")
print(f"site offset {offset:.2f} eV")
print(f"band gap {gap:.3f} eV")
print(f"photon energy {photon:.2f} eV")
print(f"resonant k {k0:.4f} 1/nm")
print(f"interband dipole length |r_cv| {r_abs:.4f} nm")
for name, g, R in (("plain", g0, Rg0), ("twisted", g1, Rg1)):
    print(f"{name} gauge: A_c {g[0]:.5f}, A_v {g[1]:.5f} nm")
    print(f"{name} gauge: phase gradient {g[2]:.5f}, R {R:.5f} nm")
print(f"closed-form R at resonance {Rk0:.5f} nm")
print(f"closed-form R at band edge {R_edge:.5f} nm")
print(f"dimer limit (t2 = 0) R {dimer:.5f} nm")
print(f"zone integral of R {zone:.4f} rad")
print(f"Berry phases c, v {berry[0]:.4f}, {berry[1]:.4f} rad")
print(f"(Berry difference - integral)/2pi {winding:.4f}")
print(f"pulse field {field * 10:.2f} MV/cm, tau {tau:.1f} fs")
print(f"pulse intensity FWHM {fwhm:.2f} fs")
print(f"pulse-weighted mean R {R_mean:.5f} nm")
print(f"pair separation at 0 fs {separation[0]:.5f} nm")
print(f"pair separation at {t_late:.0f} fs {separation[1]:.5f} nm")
print(f"time propagation: displacement per pair {R_dynamic:.5f} nm")
print(f"pair density {pairs:.3e} 1/nm")
print(f"charge moved per pulse {charge:.3e} e")
print(f"current scale (whole charge / FWHM) {current:.4f} nA")
print(f"neglected: peak excitation probability {p_weak.max():.2e}")
print(f"neglected: screening constant {kappa_r:.1f}, cutoff {soft:.2f} nm")
print(f"neglected: exciton binding {binding:.3f} eV")
print(f"neglected: exciton electron-hole offset {exciton[0][1]:.5f} nm")
print(f"neglected: short spacing {s_real:.5f} nm gives R {R_bonds:.5f} nm")
print(f"orbital positions dropped (s = 0): R {R_cell:.5f} nm")
print(f"rough inputs: hopping slope {slope:.0f} eV/nm, mode {mode:.2f} eV")
print(f"neglected: zero-point bond motion {zero_point:.5f} nm")
print(f"neglected: change of t1-t2 by it {dD:.3f} eV")
print(f"neglected: R at t1-t2 lowered, raised {R_zp[0]:.5f}, {R_zp[1]:.5f} nm")
print(f"neglected: thermal factor exp(-gap/2kT), 300 K {np.exp(-gap / 2 / kT):.1e}")
print(f"neglected: tunnelling exponent {tunnel:.0f}")
print("success")
```

Printed output:

```
3-band test: largest change of a single part 3.290 (cell length)
3-band test: largest change of R 5.0e-08 (cell length)
3-band test: sum rule minus definition 3.9e-10 (cell length)
cell length a 0.244 nm
hoppings t1, t2 2.85, 2.15 eV
site offset 0.60 eV
band gap 1.844 eV
photon energy 2.60 eV
resonant k 11.3491 1/nm
interband dipole length |r_cv| 0.1652 nm
plain gauge: A_c 0.08644, A_v -0.08644 nm
plain gauge: phase gradient 0.18877, R -0.01590 nm
twisted gauge: A_c -0.15756, A_v 0.02720 nm
twisted gauge: phase gradient -0.16886, R -0.01590 nm
closed-form R at resonance -0.01590 nm
closed-form R at band edge -0.01112 nm
dimer limit (t2 = 0) R -0.02513 nm
zone integral of R -1.4606 rad
Berry phases c, v 0.8405, 2.3011 rad
(Berry difference - integral)/2pi -0.0000
pulse field 0.20 MV/cm, tau 6.0 fs
pulse intensity FWHM 9.99 fs
pulse-weighted mean R -0.01586 nm
pair separation at 0 fs -0.01586 nm
pair separation at 20 fs -0.01586 nm
time propagation: displacement per pair -0.01586 nm
pair density 2.123e-04 1/nm
charge moved per pulse 3.366e-06 e
current scale (whole charge / FWHM) 0.0540 nA
neglected: peak excitation probability 1.42e-03
neglected: screening constant 3.0, cutoff 0.13 nm
neglected: exciton binding 1.220 eV
neglected: exciton electron-hole offset -0.02467 nm
neglected: short spacing 0.11325 nm gives R 0.00004 nm
orbital positions dropped (s = 0): R 0.30963 nm
rough inputs: hopping slope 40 eV/nm, mode 0.18 eV
neglected: zero-point bond motion 0.00415 nm
neglected: change of t1-t2 by it 0.332 eV
neglected: R at t1-t2 lowered, raised -0.01465, -0.01382 nm
neglected: thermal factor exp(-gap/2kT), 300 K 3.2e-16
neglected: tunnelling exponent 219
success
```
